# Why Bethe's electron stopping formula fails at low energy

**Q:** I am simulating a 10 keV beam writing in a lithium fluoride resist. I follow every electron with Bethe's stopping formula,

$$S_B(E)=\frac{K}{E}\ln\frac{cE}{J},\qquad c=\sqrt{\mathrm e/2}=1.166,$$

until it has almost no energy left. The formula comes from quantum mechanics and contains no cutoff, so why shouldn't I use it all the way down?

**A:** Let us fix the meaning of the symbols first. $E$ is the kinetic energy, $s$ the path length, and $S=-dE/ds$ is positive when the electron loses energy. $J$ is the mean excitation energy of the target, $\mathrm e$ is Euler's number, and $K=2\pi n_e a^2$, where $n_e$ is the number of target electrons per volume and $a=e_0^2/4\pi\varepsilon_0$, with $e_0$ the elementary charge. Now put $E=J/2$ into your formula. What sign do you get?

**Q:** The logarithm is $\ln 0.583$, which is negative. So the electron gains energy?

**A:** According to the formula, yes. According to physics, no. If the target can be raised by energies $W_n$ with cross sections $\sigma_n$, and there are $N$ targets per volume, then

$$S=N\sum_n W_n\sigma_n .$$

A target in its ground state has $W_n>0$, and a cross section cannot be negative, so $S\ge0$. This also holds for any approximation that keeps every $\sigma_n\ge0$, as the first Born approximation does. The formula changes sign where $cE/J=1$, at

$$E_0=J/c=0.858\,J .$$

Below $E_0$ it contradicts the sum it is meant to evaluate.

**Q:** Then an approximation must have been made on the way. Where?

**A:** We have to derive the formula to see it. In the first Born approximation the electron goes from wave number $k$ to $k'$, transferring $\hbar q$. The Fourier transform of the Coulomb interaction is $4\pi a/q^2$, so

$$\frac{d\sigma_n}{d\Omega}=\left(\frac{m}{2\pi\hbar^2}\right)^2\frac{k'}{k}\left(\frac{4\pi a}{q^2}\right)^2|M_n|^2,\qquad M_n=\langle n|e^{iqx}|0\rangle .$$

From $q^2=k^2+k'^2-2kk'\cos\theta$ we have $d\Omega=2\pi q\,dq/(kk')$. With $v=\hbar k/m$ this gives $d\sigma_n=(8\pi a^2/\hbar^2v^2)|M_n|^2dq/q^3$. Now use the recoil energy $Q=\hbar^2q^2/2m$, for which $dq/q^3=\hbar^2dQ/(4mQ^2)$, and $mv^2=2E$:

$$d\sigma_n=\frac{\pi a^2}{E}|M_n|^2\frac{dQ}{Q^2},\qquad W_n\,d\sigma_n=\frac{\pi a^2}{E}F_n(Q)\frac{dQ}{Q},\qquad F_n=\frac{W_n}{Q}|M_n|^2 .$$

Summing over $n$ and multiplying by $n_e$, with $\pi a^2n_e=K/2$, we get

$$S=\frac{K}{2E}L,\qquad L=\sum_n\int F_n(Q)\frac{dQ}{Q}.$$

**Q:** Every term in $L$ is positive. How does a negative logarithm come out?

**A:** Through the next two steps. The strengths obey a sum rule. Since $e^{-iqx}He^{iqx}=H+\hbar qp_x/m+Q$ for a local potential, and $\langle p_x\rangle=0$ in the ground state,

$$\sum_nW_n|M_n|^2=\langle0|e^{-iqx}[H,e^{iqx}]|0\rangle=Q,\qquad\text{so}\qquad\sum_nF_n(Q)=1 .$$

The sum runs over all excitations, including those with $W_n>E$. At high energy that is harmless. There, the smallest momentum transfer is about $W_n/v$, so $Q_{\min}\approx W_n^2/(2mv^2)=W_n^2/4E$.

Take soft collisions up to a recoil energy $W_c$, large compared with the binding energies but small compared with $E$. Below some small $Q_1$, $F_n$ equals its limit $f_n$ at $Q\to0$. With the definition $\ln J=\sum_nf_n\ln W_n$, that range contributes $\sum_nf_n\ln(4EQ_1/W_n^2)=\ln(4EQ_1/J^2)$. From $Q_1$ to $W_c$ the sum rule gives $\ln(W_c/Q_1)$. Together,

$$L_{\rm soft}=\ln\frac{4EW_c}{J^2}.$$

In hard collisions the struck electron is practically free, so $W=Q$. The two outgoing electrons are identical; we call the faster one the primary, hence $W\le E/2$. The non-relativistic Møller cross section, which includes exchange at Born level, gives

$$L_{\rm hard}=\int_{W_c}^{E/2}W\left[\frac1{W^2}+\frac1{(E-W)^2}-\frac1{W(E-W)}\right]dW .$$

The first term gives $\ln(E/2W_c)$. In the second, write $W=E-(E-W)$; its antiderivative is $E/(E-W)+\ln(E-W)$, which contributes $1-\ln2$ when $W_c\ll E$. The third has antiderivative $\ln(E-W)$ and contributes $-\ln2$. So $L_{\rm hard}=\ln(E/8W_c)+1$, and

$$L_{\rm soft}+L_{\rm hard}=\ln\frac{E^2}{2J^2}+1=\ln\frac{\mathrm eE^2}{2J^2}=2\ln\frac{cE}{J}.$$

Multiplying by $K/2E$ gives your formula. Two steps fail at low energy. The limit $Q_{\min}\approx W_n^2/4E$, used for every $n$, needs $W_n\ll E$. The hard part needs a cut $W_c$ that is far above the binding energies and yet far below $E$. Both steps require $E$ to be large compared with the excitation energies. When $W_n>E$ the excitation cannot happen at all, but the formula still counts it.

**Q:** But does that explain the negative sign, or is it just one of several inaccuracies?

**A:** Split the logarithm and see. Collect the target's strength into groups, each with a fraction $f_i$ of the electrons and a resonance energy $W_i$. Because $\sum f_i=1$ and $\ln J=\sum f_i\ln W_i$,

$$2\ln\frac{cE}{J}=\sum_if_i\,2\ln\frac{cE}{W_i}.$$

For LiF, with 12 electrons per formula unit, I take rough round values: 3 electrons at 25 eV, 5 at 75 eV, 2 at 100 eV and 2 at 900 eV. Then

$$\ln\frac{J}{\text{eV}}=\frac{3\ln25+5\ln75+2\ln100+2\ln900}{12},\qquad J=90.5\text{ eV},\qquad E_0=77.6\text{ eV}.$$

At $E=60$ eV the four terms are $+0.514$, $-0.058$, $-0.119$ and $-0.852$. The first group is open. The other three are closed and should contribute zero, but Bethe's logarithm counts them as $-1.029$. The sum is $-0.514$. In this model the closed groups cause the negative sign, and the deep 900 eV group supplies most of it.

**Q:** What would the open group give if you treated its kinematics properly?

**A:** Keep the group model but use the full momentum limit. From $q_{\min}=k-k'$ we get $Q_{\min}=(\sqrt E-\sqrt{E-W_i})^2$. Soft collisions have $W=W_i$ and $Q$ from $Q_{\min}$ to $W_i$. Since $W_i=(\sqrt E-\sqrt{E-W_i})(\sqrt E+\sqrt{E-W_i})$,

$$L_i^{\rm soft}=\ln\frac{W_i}{Q_{\min}}=\ln\frac{\sqrt E+\sqrt{E-W_i}}{\sqrt E-\sqrt{E-W_i}}\quad(E>W_i),$$

and zero for $E<W_i$. If $E>2W_i$, add the Møller integral from $W_i$ to $E/2$. For $E\gg W_i$ the soft part tends to $\ln(4E/W_i)$ and the hard part to $\ln(E/8W_i)+1$. Their sum is $2\ln(cE/W_i)$, so Bethe's formula returns.

At 60 eV the open group gives $f_1L_1=0.543$, close to its Bethe term of 0.514. For the stopping power we need

$$n_e=\frac{12\,\rho N_A}{M}=724\text{ nm}^{-3},$$

using a rough density $\rho=2.6$ g/cm³ and molar mass $M=25.94$ g/mol. Then $K=9437$ eV²/nm, and

$$S_B=\frac{9437}{2\times60}(-0.514)\approx-40\text{ eV/nm},\qquad S_{\rm model}=\frac{9437}{2\times60}(0.543)\approx+43\text{ eV/nm}.$$

**Q:** You put the thresholds in by hand. Does a genuine quantum target behave this way?

**A:** Take a harmonic oscillator of frequency $\omega$. The operator $e^{iqx}$ turns its ground state into a coherent state with mean quantum number $y=Q/\hbar\omega$, so the excitation probabilities are Poissonian, $|M_n|^2=e^{-y}y^n/n!$. With $W_n=n\hbar\omega$,

$$F_n=\frac ny\,e^{-y}\frac{y^n}{n!}=e^{-y}\frac{y^{n-1}}{(n-1)!}.$$

I integrate this over $dQ/Q$ between $(\sqrt E\mp\sqrt{E-W_n})^2$, sum over the levels with $W_n\le E$, and weight oscillators at the four group energies by $f_i$. Here the projectile is treated as distinguishable, so a hard collision may transfer up to $E$ and there is no exchange. Then $L_{\rm hard}=\ln(E/W_c)$, and the high-energy logarithm is $2\ln(2E/J)$.

At 40 eV that logarithm is $-0.246$, while the full Born sum for the same target is $+0.268$. The failure therefore lies in the high-energy expansion, not in the Born sum. Notice also that this logarithm vanishes at $J/2$, not at $0.858J$. The position of the zero depends on how hard collisions are counted; it is not a physical threshold.

**Q:** Then I'll use Bethe's formula down to $E_0$ and stop there.

**A:** That is too late. Differentiate:

$$\frac{dS_B}{dE}=\frac K{E^2}\left(1-\ln\frac{cE}{J}\right),$$

so the maximum is at $E=\mathrm eE_0=2.33J$, here 211 eV. Below it the formula falls towards its false zero. Compare the values in eV/nm:

| $E$ (eV) | Bethe | group model |
|---:|---:|---:|
| 90 | 15.6 | 58.0 |
| 200 | 44.7 | 57.1 |
| 500 | 35.2 | 37.0 |
| 1000 | 24.1 | 24.4 |

Relative to the group model, Bethe is low by about 1% at 1 keV, 5% at 500 eV and 22% at 200 eV. At 90 eV, still above $E_0$, it is low by almost a factor of four. These errors belong to the group model, and even there they are not of one sign: just below the 900 eV threshold Bethe is high by about half a per cent. For the harmonic target above, the matching logarithm $2\ln(2E/J)$ is too high by 6% at 1 keV and by 23% at 200 eV, before it too drops below the full sum and turns negative. The two models differ in the target and in the treatment of the projectile, so even the sign of the error depends on the model. The energy at which you leave the formula should follow from the error you can accept, judged with data or a better model for your material, not from the sign change.

**Q:** My program has never crashed, though. Wouldn't a negative stopping power show up?

**A:** It can hide. Your equation is $dE/ds=-S_B(E)$. Above $E_0$ the energy falls; below $E_0$ it rises. Near $E_0$, put $E=E_0+\delta$ and use $\ln(E/E_0)\approx\delta/E_0$:

$$\frac{d\delta}{ds}\approx-\frac{K}{E_0^2}\,\delta .$$

So $E_0$ attracts electrons from both sides, with an approach length $E_0^2/K=77.6^2/9437=0.64$ nm. (A simple explicit integration settles there only if its steps are shorter than twice this length; with longer steps the energy jumps about, and with steps of several nanometres it can fall below zero, where the logarithm is undefined.) Numerical integration over 40 nm of path takes an electron starting at 500 eV and one starting at 40 eV to the same energy, 77.6 eV. The first has stalled with 15.5% of its energy undeposited; the second has been heated. With accurate integration no track ever reaches "almost no energy", so a program that finishes must be ending its tracks by some other condition, such as a path limit or escape from the film. For a 10 keV primary the stalled energy is 0.78%, which is easy to miss if you balance the energy of the primary alone. But you follow every electron, so the secondaries count too: each one that starts below $E_0$ is heated up to it (an explicit step can throw it far beyond: one 1 nm step from 5 eV lands near 5 keV), and with many of them the false energy is no longer small; two hundred electrons at $E_0$ hold 15.5 keV, more than the beam brought. A balance that adds the leftover kinetic energy to deposits tallied as $S\,ds$ still closes exactly, because the heated electrons make negative deposits. To see the fault, compare the deposited energy alone with the beam energy and look for negative deposits.

**Q:** Could I at least trust the range I compute?

**A:** Not if you integrate to $E_0$. Put $u=\ln(E/E_0)$, so that $E\,dE=E_0^2e^{2u}du$. The path from $E_1$ down to $E_2>E_0$ is

$$s=\int_{E_2}^{E_1}\frac{E\,dE}{K\ln(E/E_0)}=\frac{E_0^2}{K}\left[\operatorname{Ei}\!\left(2\ln\frac{E_1}{E_0}\right)-\operatorname{Ei}\!\left(2\ln\frac{E_2}{E_0}\right)\right],$$

where $\operatorname{Ei}$ is the exponential integral, with derivative $e^x/x$. As $E_2\to E_0$, $\operatorname{Ei}$ tends to minus infinity logarithmically, so the path diverges.

The divergence is slow. From 10 keV to the maximum at 211 eV the path is 1237 nm. From there to $E_0+1$ eV it is 5.1 nm, and to $E_0+0.01$ eV it is 8.1 nm. The group model needs only 3.4 nm from 211 eV to 30 eV. The total path of a 10 keV primary is thus hardly affected if you stop in time, whereas the last few nanometres and the low-energy secondaries are badly treated.

**Q:** I have seen the Joy–Luo modification. Does it solve the problem?

**A:** It removes most of the symptom. It replaces $J$ by $J/(1+kJ/E)$, which gives

$$S_{JL}=\frac KE\ln\left[c\left(\frac EJ+k\right)\right].$$

For this to be positive at every $E>0$ we need $ck\ge1$, that is $k\ge0.858$. The choice $k=0.85$ falls just short: the sign still changes at $E=J(1/c-k)=0.0078J$, or 0.70 eV here.

With $k=1/c$ the logarithm becomes $\ln(1+E/E_0)\approx E/E_0$ at low energy, and $S_{JL}$ tends to $K/E_0=122$ eV/nm. It should vanish once no electronic excitation is possible. With $k=0.85$ it gives 60.0 eV/nm at 200 eV, near the group model's 57.1, but 89 against 43 at 60 eV. It is a positive interpolation over most of its range, not a theory of slow electrons.

**Q:** How much of this carries over to a real LiF resist?

**A:** LiF is an inorganic electron-beam resist, and 10 keV is an ordinary writing energy. A $J$ of about 90 eV is in the rough range for the solid. The positions of the groups are less certain. Real LiF has a gap of roughly 14 eV, so the model's zero electronic loss between the gap and 25 eV is an artefact. If I merge the eight outer electrons into one group at 49.7 eV, keeping $J$ fixed, the stopping power at 40 eV drops from 42 eV/nm to zero, while at 60 eV it changes only from 43 to 46. The Born parameter $a/\hbar v$ is 0.48 at 60 eV, so Born values there are estimates; at 10 keV it is 0.04. The relativistic Bethe formula with Møller exchange raises $S$ by 2.6% at 10 keV, with $J$ held fixed. A resist that loses fluorine under the beam also changes its density and composition. At fixed $J$, a 10% drop in $n_e$ lowers $S$ by 10% and leaves $E_0$ where it is. Loss of fluorine also lowers $J$, towards the roughly 40 eV of lithium metal, and $E_0$ then moves down with it.

**Q:** And below the gap? Something must still slow the electron.

**A:** Phonons do. I estimate only the polar optical ones and leave out acoustic phonons, which add to the loss. For a phonon energy $w$, the dielectric loss $\operatorname{Im}(-1/\varepsilon)$ is a narrow line of area $\pi w\kappa/2$, with $\kappa=1/\varepsilon_\infty-1/\varepsilon_s$ set by the high-frequency and static permittivities. The stopping integral in a dielectric, with $a_0$ the Bohr radius and $W$ the energy loss, is

$$S=\frac{1}{\pi a_0E}\int W\operatorname{Im}\frac{-1}{\varepsilon(W)}\ln\frac{q_{\max}}{q_{\min}}\,dW .$$

The momentum limits give $\ln(q_{\max}/q_{\min})=2\operatorname{arsinh}\sqrt{E/w-1}$, hence

$$S_{\rm ph}=\frac{\kappa w^2}{a_0E}\operatorname{arsinh}\sqrt{\frac Ew-1}.$$

With rough values $w=0.08$ eV, $\varepsilon_\infty=1.9$, $\varepsilon_s=9$ and the free-electron mass, this is 0.016 eV/nm at 10 eV for a cold lattice. This is an estimate, because the formula uses long-wave permittivities up to $q_{\max}$, which here is about twice the radius of the Brillouin zone; without the transfers beyond the zone the value is 0.014 eV/nm. Either way the loss is positive but more than a thousand times smaller than the electronic loss of some 40 eV/nm at 60 eV. Bethe's formula contains neither the closing of the electronic channels nor this slow loss that remains, so a simulation that follows electrons to such energies needs separate cross sections for both.
